# Hall Angle from Skew Elastic Scattering on a Fermi Circle: a program that tests the result

```python
"""Hall angle from skew elastic scattering on an isotropic 2D Fermi circle.

Result under test: J_y/J_x = B/A for a field along x, where
  w(phi) = scattering rate per unit final angle, phi = counterclockwise turn,
  A = integral of w(phi)*(1-cos(phi)),  B = integral of w(phi)*sin(phi).
Complex vectors mean x + i*y. The full response is J = const*E/(A-i*B).
Tests use dimensionless rates; the example uses a GaAs quantum well with
rough material values and a chosen model scattering rate.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import ive

rng = np.random.default_rng(12345)


def weighted_rates(rate):
    """Return total, one-minus-cosine and sine weighted rates by quadrature."""
    def integrate(weight):
        return quad(lambda p: rate(p) * weight(p), -np.pi, np.pi,
                    epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    return (integrate(lambda p: 1.0), integrate(lambda p: 1 - np.cos(p)),
            integrate(np.sin))


def collision_matrix(rate, angles):
    """In-scattering minus out-scattering on a uniform angular grid."""
    step = 2 * np.pi / len(angles)
    turn_in = angles[:, None] - angles[None, :]
    gain = rate(turn_in) * step
    loss = np.sum(rate(-turn_in) * step, axis=1)
    return gain - np.diag(loss)


def drift_response(operator, angles, force):
    """Solve -F.v = operator*chi at unit speed; return mean velocity/force."""
    drive = -np.real(np.conj(force) * np.exp(1j * angles))
    chi = np.linalg.lstsq(operator, drive, rcond=1e-12)[0]
    assert np.allclose(operator @ chi, drive, atol=1e-9)
    return np.mean(np.exp(1j * angles) * chi) / force


def skewed_rate(phi):
    return np.exp(2 * np.cos(phi - 0.7)) + 0.5 + 0.4 * np.sin(3 * phi)


# Discretised kinetic equation against the closed solution
angles = 2 * np.pi * np.arange(121) / 121
total, A, B = weighted_rates(skewed_rate)
assert np.min(skewed_rate(angles)) > 0
C = collision_matrix(skewed_rate, angles)
assert np.max(np.abs(C @ np.ones(len(angles)))) < 1e-10
singular = np.linalg.svd(C, compute_uv=False)
assert np.sum(singular < 1e-9) == 1
for direction in (0.0, 0.4, 2.1):
    response = drift_response(C, angles, np.exp(1j * direction))
    assert abs(response - 0.5 / (A - 1j * B)) < 1e-9
response = drift_response(C, angles, 1.0)
tangent_grid = response.imag / response.real
assert abs(tangent_grid - B / A) < 1e-9

# Free decay and rotation of the mean velocity
elapsed = 0.7 / A
evolved = expm(C * elapsed) @ np.cos(angles)
velocity = 2 * np.mean(np.exp(1j * angles) * evolved)
assert abs(velocity - np.exp(-(A - 1j * B) * elapsed)) < 1e-9

# Even scattering plus cyclotron rotation at rate B gives the same response
def even_rate(phi):
    return 0.5 * (skewed_rate(phi) + skewed_rate(-phi))


wave_numbers = np.fft.fftfreq(len(angles), 1 / len(angles))
derivative = np.fft.ifft(1j * wave_numbers[:, None]
                         * np.fft.fft(np.eye(len(angles)), axis=0), axis=0).real
C_even = collision_matrix(even_rate, angles)
magnetic = drift_response(C_even - B * derivative, angles, 1.0)
assert abs(magnetic - response) < 1e-8
assert abs(drift_response(C_even, angles, 1.0).imag) < 1e-10

# Random flights: mean displacement after starting along x at unit speed
table_angle = np.linspace(-np.pi, np.pi, 8001)
table_rate = skewed_rate(table_angle)
cumulative = np.concatenate(([0.0], np.cumsum(
    0.5 * (table_rate[1:] + table_rate[:-1]))))
cumulative /= cumulative[-1]
walkers = 100000
heading = np.zeros(walkers)
displacement = np.zeros(walkers, dtype=complex)
for _ in range(50):
    displacement += rng.exponential(1 / total, walkers) * np.exp(1j * heading)
    heading += np.interp(rng.random(walkers), cumulative, table_angle)
mean_path = displacement.mean()
predicted_path = 1 / (A - 1j * B)
error_x = displacement.real.std() / np.sqrt(walkers)
error_y = displacement.imag.std() / np.sqrt(walkers)
# Five standard errors allow for the statistical noise of the simulation
assert abs(mean_path.real - predicted_path.real) < 5 * error_x
assert abs(mean_path.imag - predicted_path.imag) < 5 * error_y
tangent_walk = mean_path.imag / mean_path.real

# Many-electron evolution: occupations obey a linear map without Pauli factors
modes = 4
lower = np.array([[0, 1], [0, 0]], dtype=complex)
parity = np.diag([1.0, -1.0])
annihilate = []
for mode in range(modes):
    operator = np.array([[1.0 + 0j]])
    for site in range(modes):
        factor = parity if site < mode else lower if site == mode else np.eye(2)
        operator = np.kron(operator, factor)
    annihilate.append(operator)
raw = rng.normal(size=(modes, modes)) + 1j * rng.normal(size=(modes, modes))
one_body = (raw + raw.conj().T) / 2
many_body = sum(one_body[i, j] * annihilate[i].conj().T @ annihilate[j]
                for i in range(modes) for j in range(modes))
state = np.zeros(2**modes, dtype=complex)
state[0] = 1
for mode in (0, 2):
    state = annihilate[mode].conj().T @ state
state = expm(-0.8j * many_body) @ state
occupations = np.array([np.linalg.norm(c @ state)**2 for c in annihilate])
transition = np.abs(expm(-0.8j * one_body))**2
linear_map = transition @ np.array([1.0, 0.0, 1.0, 0.0])
pauli_error = np.max(np.abs(occupations - linear_map))
assert pauli_error < 1e-10
assert np.max(np.abs(transition - transition.T)) > 1e-3

# Blocking factors inserted by hand would rescale only the skew part
turn_in = angles[:, None] - angles[None, :]
gain_rate = skewed_rate(turn_in) * 2 * np.pi / len(angles)
loss_rate = skewed_rate(-turn_in) * 2 * np.pi / len(angles)


def blocked_collision(f):
    return (1 - f) * (gain_rate @ f) - f * (loss_rate @ (1 - f))


filling, small = 0.3, 1e-3
blocked = (blocked_collision(filling + small * np.cos(angles))
           - blocked_collision(filling - small * np.cos(angles))) / (2 * small)
skew_factor = 2 * np.mean(blocked * np.sin(angles)) / B
assert abs(skew_factor - (1 - 2 * filling)) < 1e-9
assert abs(2 * np.mean(blocked * np.cos(angles)) + A) < 1e-9
thermal_factor = quad(lambda x: np.tanh(x / 2) / (4 * np.cosh(x / 2)**2),
                      -40, 40)[0]
assert abs(thermal_factor) < 1e-10

# Worked example, SI units inside the calculation
e, hbar = const.e, const.hbar
mass_ratio = 0.067
mass = mass_ratio * const.m_e
density = 5e15
density_up = density / 2
well_width = 15e-9
temperature = 4.0
field = 100.0
quantum_time = 0.2e-12
kappa, skewness = 2.0, 2e-3
gamma_ps = 1e-12 / quantum_time


def example_rate(phi):
    return (gamma_ps * np.exp(kappa * (np.cos(phi) - 1))
            * (1 + skewness * np.sin(phi)) / (2 * np.pi * ive(0, kappa)))


total_ps, A_ps, B_ps = weighted_rates(example_rate)
bessel_ratio = ive(1, kappa) / ive(0, kappa)
assert abs(total_ps - gamma_ps) < 1e-9
assert abs(A_ps - gamma_ps * (1 - bessel_ratio)) < 1e-9
assert abs(B_ps - gamma_ps * skewness * bessel_ratio / kappa) < 1e-10
tangent = B_ps / A_ps
example_response = drift_response(collision_matrix(example_rate, angles),
                                  angles, 1.0)
assert abs(example_response.imag / example_response.real - tangent) < 1e-10


def tangent_per_skewness(k):
    return ive(1, k) / (k * (ive(0, k) - ive(1, k)))


forward_limit = tangent_per_skewness(200.0)
assert abs(forward_limit - 2) < 0.02
assert abs(tangent_per_skewness(2000.0) - 2) < abs(forward_limit - 2)

A_si, B_si = A_ps * 1e12, B_ps * 1e12
transport_time = 1 / A_si
k_fermi = np.sqrt(4 * np.pi * density_up)
v_fermi = hbar * k_fermi / mass
e_fermi = (hbar * k_fermi)**2 / (2 * mass)
states_up = mass / (2 * np.pi * hbar**2)
sigma = e**2 * states_up * v_fermi**2 / 2 / (A_si - 1j * B_si)
drude = density_up * e**2 / mass * transport_time
assert abs(sigma.real / drude - 1 / (1 + tangent**2)) < 1e-10
mobility = e * transport_time / mass
path = v_fermi * transport_time
equivalent_field = mass * B_si / e

# Order-of-magnitude sizes of neglected effects, with rough GaAs coefficients
spin_orbit_area = 0.05e-18
dresselhaus = 10 * e * 1e-30
beta = dresselhaus * (np.pi / well_width)**2
side_jump = 2 * spin_orbit_area * density_up * e**2 / hbar
side_jump_ratio = side_jump / sigma.imag
precession = 2 * beta * k_fermi * transport_time / hbar
splitting_ratio = 2 * beta * k_fermi / e_fermi
broadening_ratio = hbar / (2 * quantum_time * e_fermi)
interference_ratio = 1 / (k_fermi * path)
thermal_ratio = const.k * temperature / e_fermi
shift_ratio = e * field * transport_time / (hbar * k_fermi)
heating_ratio = e * field * path / (const.k * temperature)
subband_gap = 3 * (hbar * np.pi / well_width)**2 / (2 * mass)
assert subband_gap > e_fermi
for ratio in (side_jump_ratio, precession**2, splitting_ratio, broadening_ratio,
              interference_ratio, thermal_ratio, shift_ratio, heating_ratio):
    assert 0 < ratio < 0.2

print("TESTS WITH A STRONGLY SKEWED RATE (dimensionless)")
print(f"total rate                         {total:.5f}")
print(f"one-minus-cosine rate A            {A:.5f}")
print(f"sine rate B                        {B:.5f}")
print(f"B/A by quadrature                  {B / A:.6f}")
print(f"J_y/J_x from angular grid          {tangent_grid:.6f}")
print(f"J_y/J_x from random flights        {tangent_walk:.4f}")
print(f"mean flight x, simulated           {mean_path.real:.5f}")
print(f"mean flight x, predicted           {predicted_path.real:.5f}")
print(f"standard error x                   {error_x:.5f}")
print(f"mean flight y, simulated           {mean_path.imag:.5f}")
print(f"mean flight y, predicted           {predicted_path.imag:.5f}")
print(f"standard error y                   {error_y:.5f}")
print(f"many-electron occupation error     {pauli_error:.1e}")
print(f"filling in blocked test            {filling:.2f}")
print(f"skew factor with blocking          {skew_factor:.4f}")
print("GAAS WELL, SPIN-UP ELECTRONS (rough material values)")
print(f"effective mass / electron mass     {mass_ratio:.3f}")
print(f"total density                      {density / 1e4:.2e} cm^-2")
print(f"spin-up density                    {density_up / 1e4:.2e} cm^-2")
print(f"well width                         {well_width * 1e9:.1f} nm")
print(f"temperature                        {temperature:.1f} K")
print(f"electric field                     {field / 100:.1f} V/cm")
print(f"time between collisions            {quantum_time * 1e12:.2f} ps")
print(f"forward-peaking kappa              {kappa:.1f}")
print(f"chosen skewness s                  {skewness:.4f}")
print(f"Bessel ratio I1/I0                 {bessel_ratio:.5f}")
print(f"total rate Gamma                   {total_ps:.4f} ps^-1")
print(f"one-minus-cosine rate A            {A_ps:.5f} ps^-1")
print(f"sine rate B                        {B_ps:.6f} ps^-1")
print(f"transport time 1/A                 {transport_time * 1e12:.4f} ps")
print(f"Fermi wave number                  {k_fermi * 1e-9:.4f} nm^-1")
print(f"Fermi speed                        {v_fermi:.3e} m/s")
print(f"Fermi energy                       {e_fermi / e * 1e3:.2f} meV")
print(f"mean free path                     {path * 1e9:.1f} nm")
print(f"mobility                           {mobility * 1e4:.3e} cm^2/(V s)")
print(f"sigma_xx, spin up                  {sigma.real * 1e3:.5f} mS")
print(f"sigma_yx, spin up                  {sigma.imag * 1e6:.4f} uS")
print(f"tan(Hall angle)                    {tangent:.6f}")
print(f"Hall angle                         {np.degrees(np.arctan(tangent)):.4f} deg")
print(f"equivalent magnetic field          {equivalent_field * 1e3:.3f} mT")
print(f"tan/s at kappa = 200               {forward_limit:.4f}")
print("NEGLECTED EFFECTS (order of magnitude)")
print(f"spin-orbit area, rough             {spin_orbit_area * 1e18:.2f} nm^2")
print(f"Dresselhaus coefficient, rough     {dresselhaus / e * 1e30:.0f} eV A^3")
print(f"side jump / skew conductivity      {side_jump_ratio:.4f}")
print(f"spin precession per transport time {precession:.4f} rad")
print(f"precession angle squared           {precession**2:.4f}")
print(f"spin splitting / Fermi energy      {splitting_ratio:.4f}")
print(f"level broadening / Fermi energy    {broadening_ratio:.4f}")
print(f"interference scale 1/(kF l)        {interference_ratio:.4f}")
print(f"thermal energy / Fermi energy      {thermal_ratio:.4f}")
print(f"Fermi-circle shift / kF            {shift_ratio:.2e}")
print(f"field energy per path / kT         {heating_ratio:.4f}")
print(f"second-subband gap, hard walls     {subband_gap / e * 1e3:.1f} meV")
print("all assertions hold")
```

Running it gives:

```
TESTS WITH A STRONGLY SKEWED RATE (dimensionless)
total rate                         17.46465
one-minus-cosine rate A            9.82061
sine rate B                        6.43848
B/A by quadrature                  0.655609
J_y/J_x from angular grid          0.655609
J_y/J_x from random flights        0.6660
mean flight x, simulated           0.07318
mean flight x, predicted           0.07122
standard error x                   0.00143
mean flight y, simulated           0.04873
mean flight y, predicted           0.04669
standard error y                   0.00141
many-electron occupation error     7.8e-16
filling in blocked test            0.30
skew factor with blocking          0.4000
GAAS WELL, SPIN-UP ELECTRONS (rough material values)
effective mass / electron mass     0.067
total density                      5.00e+11 cm^-2
spin-up density                    2.50e+11 cm^-2
well width                         15.0 nm
temperature                        4.0 K
electric field                     1.0 V/cm
time between collisions            0.20 ps
forward-peaking kappa              2.0
chosen skewness s                  0.0020
Bessel ratio I1/I0                 0.69777
total rate Gamma                   5.0000 ps^-1
one-minus-cosine rate A            1.51113 ps^-1
sine rate B                        0.003489 ps^-1
transport time 1/A                 0.6618 ps
Fermi wave number                  0.1772 nm^-1
Fermi speed                        3.063e+05 m/s
Fermi energy                       17.86 meV
mean free path                     202.7 nm
mobility                           1.737e+04 cm^2/(V s)
sigma_xx, spin up                  0.69582 mS
sigma_yx, spin up                  1.6065 uS
tan(Hall angle)                    0.002309
Hall angle                         0.1323 deg
equivalent magnetic field          1.329 mT
tan/s at kappa = 200               1.9925
NEGLECTED EFFECTS (order of magnitude)
spin-orbit area, rough             0.05 nm^2
Dresselhaus coefficient, rough     10 eV A^3
side jump / skew conductivity      0.0379
spin precession per transport time 0.1563 rad
precession angle squared           0.0244
spin splitting / Fermi energy      0.0087
level broadening / Fermi energy    0.0921
interference scale 1/(kF l)        0.0278
thermal energy / Fermi energy      0.0193
Fermi-circle shift / kF            5.67e-04
field energy per path / kT         0.0588
second-subband gap, hard walls     74.8 meV
all assertions hold
```
